Lattice contraction of silicon by substitutional carbon from Vegard's rule

**Problem**

A carbon atom that takes the place of a silicon atom in a silicon crystal forms shorter bonds than the atom it replaces, and the crystal shrinks slightly. Silicon and diamond have the same crystal structure, with eight atoms in a cubic cell. The cell edges are a_Si = 0.54310 nm and a_C = 0.3567 nm, the second being a rounded value.

Let N_C be the number of substitutional carbon atoms per unit volume. For small N_C the relative change of the cell edge is proportional to N_C, and we write

Δa/a_Si = −β N_C.

The coefficient β is positive for a contraction. Since N_C is an inverse volume, β is a volume.

(a) Estimate β from the volumes that silicon and carbon atoms occupy in their own crystals.

(b) Find β from Vegard's rule, which says that the cell edge varies linearly with the fraction x of sites occupied by carbon.

(c) A silicon ingot cast for solar cells contains 3.0 × 10¹⁷ cm⁻³ of substitutional carbon. How much does its cell edge change, and what carbon concentration would give a contraction of one part per million?

(d) Compare the results of (a) and (b), and judge how far Vegard's rule can be trusted here.

The crystal is free of external stress and its temperature is fixed. Carbon between lattice sites or in precipitates is not counted in N_C.

**First estimate by scaling**

The volume per atom is one eighth of the cell volume:

Ω_Si = a_Si³/8 = 2.002 × 10⁻²³ cm³
Ω_C = a_C³/8 = 5.67 × 10⁻²⁴ cm³.

Suppose that each atom keeps the volume it has in its own crystal. Each replacement then removes the volume Ω_Si − Ω_C. With N_C replacements per unit volume,

ΔV/V = −N_C (Ω_Si − Ω_C).

The volume of a cubic crystal is proportional to a³. If s = Δa/a_Si is small, then

ΔV/V = (1 + s)³ − 1 = 3s + 3s² + s³ ≈ 3s.

The relative change of length is therefore one third of the relative change of volume, and the estimate, called β_V, is

β_V = (Ω_Si − Ω_C)/3
= (2.002 − 0.567) × 10⁻²³ cm³ / 3
= 4.78 × 10⁻²⁴ cm³.

This fixes the order of magnitude: the coefficient is a fraction of an atomic volume. The factor in front depends on the assumption that atomic volumes add, which is different from the assumption that cell edges interpolate linearly.

**Exact solution within Vegard's rule**

*From site fraction to strain.* Vegard's rule is

a(x) = a_Si + x (a_C − a_Si).

Subtract a_Si and divide by it:

Δa/a_Si = x (a_C − a_Si)/a_Si = −x δ, with δ = 1 − a_C/a_Si.

The ratio a_C/a_Si is 0.6568, so δ = 0.3432. The minus sign appears because diamond has the smaller cell.

*From site fraction to concentration.* A cell of volume a(x)³ has eight sites, of which 8x hold carbon on average. Hence

N_C = 8x/a(x)³.

The volume here is that of the contracted crystal. Solving for x and inserting a(x) = a_Si(1 − xδ) gives

x = N_C a(x)³/8 = (N_C/N_Si)(1 − xδ)³, with N_Si = 8/a_Si³.

N_Si is the site density of pure silicon, 4.994 × 10²² cm⁻³. Dividing a rounded mass density of 2.33 g/cm³ by the mass of a silicon atom gives 4.996 × 10²² cm⁻³, which agrees within the rounding of the density.

For dilute carbon the factor (1 − xδ)³ is close to one, and x = N_C/N_Si to first order. Then

Δa/a_Si = −δ N_C/N_Si,

and comparison with the definition of β gives

β = δ/N_Si = [(a_Si − a_C)/a_Si] (a_Si³/8) = a_Si² (a_Si − a_C)/8.

The numerical value is

β = 0.3432/(4.994 × 10²² cm⁻³) = 6.87 × 10⁻²⁴ cm³,

or about 6.9 × 10⁻²⁴ cm³.

*The error of the linear formula.* Vegard's rule gives the strain −xδ, while the linear formula gives

−β N_C = −(δ/N_Si) N_C = −xδ/(1 − xδ)³.

Since 1/(1 − xδ)³ ≈ 1 + 3xδ, the linear formula overstates the contraction by the relative amount 3xδ, which is three times the contraction itself. At one percent carbon the overstatement is 1.04 %. This concerns the conversion from x to N_C; it says nothing about the accuracy of Vegard's rule.

*The solar-cell ingot.* The site fraction of carbon is

x = 3.0 × 10¹⁷/(4.994 × 10²²) = 6.01 × 10⁻⁶,

about six carbon atoms per million sites. The relative change of the cell edge is

Δa/a_Si = −(6.873 × 10⁻²⁴ cm³)(3.0 × 10¹⁷ cm⁻³) = −2.06 × 10⁻⁶.

The edge itself changes by

Δa = −2.06 × 10⁻⁶ × 0.54310 nm = −1.12 × 10⁻⁶ nm,

and the volume by three times the relative change of length, −6.19 × 10⁻⁶. The error of the linear formula is here 6.2 × 10⁻⁴ %, which is negligible.

For a contraction of one part per million the formula is solved for the concentration:

N_C = 10⁻⁶/β = 10⁻⁶/(6.873 × 10⁻²⁴ cm³) = 1.455 × 10¹⁷ cm⁻³.

**Comparison of the estimate with the solution**

The scaling estimate is 0.70 of the Vegard value. The ratio follows from the two formulas. Let r = a_C/a_Si. Then

β_V = (a_Si³ − a_C³)/24 = a_Si³ (1 − r³)/24
β = a_Si³ (1 − r)/8.

Dividing, and using 1 − r³ = (1 − r)(1 + r + r²), we find

β_V/β = (1 − r³)/[3(1 − r)] = (1 + r + r²)/3.

With r = 0.6568 this is (1 + 0.6568 + 0.4314)/3 = 0.70. If the two crystals had nearly equal cells, r would be close to one and the two rules would agree. The disagreement is large here because the cells differ by a third.

The difference can also be read as a volume per carbon atom. Vegard's rule gives a volume loss of

3β = 2.06 × 10⁻²³ cm³

for each replacement, slightly more than the whole volume of a silicon atom. Taken literally, the carbon atom would occupy a small negative volume. There is no contradiction, because 3β describes the initial slope of the crystal volume against carbon content and includes the inward movement of the surrounding silicon. It is not the size of an object. When the edge falls linearly, the volume, its cube, falls fastest at the silicon end and more slowly towards diamond. The estimate β_V replaces this changing slope by its average over the full range of x.

The opposite limit, a little silicon in diamond, shows the same thing from the other side. Let N_S be the concentration of silicon. The fraction of silicon sites is N_S a_C³/8, and Vegard's rule gives the relative expansion

Δa/a_C = [(a_Si − a_C)/a_C] (a_C³/8) N_S = [a_C² (a_Si − a_C)/8] N_S.

The coefficient is r²β = 0.4314 × 6.87 × 10⁻²⁴ cm³ = 2.96 × 10⁻²⁴ cm³. Additive volumes give (Ω_Si − Ω_C)/3 at this end too, since each silicon atom adds the same volume that a carbon atom removed before. The scaling estimate is thus too small by the Vegard measure at the silicon end and too large at the diamond end.

**When the linear rule follows from the bonds**

Neither rule is a law of nature, so it is useful to find conditions under which Vegard's rule can be derived. Consider a crystal of M atoms held together by springs of the Keating type. The energy contains a squared term for each bond, which resists a change of r² (r is the bond length), and one for each angle between neighbouring bonds, which resists a change of the scalar product of the two bond vectors.

Let d be the silicon bond length, and let the preferred length of a given bond be d(1 + f), with f small. Three facts are needed, all to first order in the misfits f, the uniform strain s and the atomic displacements u.

First, a uniform strain s changes r² by 2d²s, while the bond prefers a change of 2d²f. For an angle the scalar product is −d²/3 in the perfect crystal. Strain changes it by −(2d²/3)s, while the two bonds of the angle, with misfits f₁ and f₂, prefer −(2d²/3)(f₁ + f₂)/2. Every term of the energy therefore has the form

(K/2) [c(s − φ) + g(u)]².

Here K is a stiffness, and c is 2d² for a bond and −2d²/3 for an angle. The quantity φ is f for a bond and (f₁ + f₂)/2 for an angle, and g(u) is the change caused by the displacements.

Second, at zero stress the derivative of the energy with respect to s vanishes:

Σ K c² (s − φ) + Σ K c g(u) = 0.

If all bonds are equally stiff, and all angles too, the second sum is zero. For a bond from atom i to atom j with vector v, g(u) = 2v·(u_j − u_i). In the sum over bonds each u_j is multiplied by the sum of the four bond vectors meeting at atom j, and these cancel in a tetrahedron. For the angles at one atom, each displacement difference is multiplied by the sum of the three other bond vectors, which is minus its own bond vector. The sum over angles thus reduces to the sum over bonds and also vanishes. Local relaxation takes place, but it does not alter the mean strain at this order.

Third, there are 2M bonds and 6M angles, and each bond belongs to six angles, three at each end. The sum of (f₁ + f₂)/2 over all angles is therefore 3 Σf, where Σf runs over the bonds. With subscripts b and a for bonds and angles,

s = (K_b c_b² + 3K_a c_a²) Σf / [2M (K_b c_b² + 3K_a c_a²)] = Σf/(2M).

The strain is the mean misfit of all bonds.

Now let atomic radii be additive, so that a Si–C bond prefers the average of the silicon and diamond bond lengths. Bond lengths scale with the cell edge, so f = −δ/2 for this bond and f = −δ for a C–C bond. Each carbon atom thus contributes −δ/2 to each of its four bonds. With xM carbon atoms,

Σf = 4xM(−δ/2) = −2xMδ, and s = −xδ.

This is Vegard's rule. It holds in this model for equal stiffness, additive radii and small misfit.

Carbon in silicon does not satisfy these conditions well. Relaxing all atoms and the cell edge of a 64-atom crystal with one carbon atom shows what each condition is worth. The spring constants are rough: 48 N/m for stretching and 14 N/m for bending in silicon, 88 and 47 N/m for Si–C bonds. An angle between a Si–C and a Si–Si bond takes the geometric mean of the two bending constants. The contraction, divided by the Vegard value for the same misfit, is as follows.

- One hundredth of the real misfit, equal stiffness: 1.0014.
- The same misfit with stiffer Si–C bonds: 1.26.
- The full misfit, equal stiffness, average bond length: 1.15.
- The full misfit with stiffer Si–C bonds of the length found in SiC: 1.69.

The first result confirms the derivation. In the second only the stiffness has been changed, and the stiffer bonds impose their short length more strongly on the surroundings. The third differs from the first in the size of the misfit alone, so its excess comes from terms beyond first order. One source is as large as the whole excess. Equal stiffness here means equal spring constants in N/m, and for a given spring constant the prefactor K of a bond term is inversely proportional to the square of the preferred bond length. The short Si–C bonds therefore have a larger K. If K is instead made the same for all bonds, and likewise for all angles, the ratio is 1.00 even at the full misfit. This does not mean that the other second-order terms are small; they nearly cancel. The bond prefers r² to change by 2d²(f + f²/2) rather than 2d²f, which alone gives 0.92, while the terms quadratic in the displacements and the strain alone give 1.10. The last combines both effects with a shorter Si–C bond and corresponds to a coefficient of 1.2 × 10⁻²³ cm³. With one carbon atom in a crystal of 512 atoms the ratio is 1.72 instead of 1.69, which leaves the rounded coefficient unchanged. The bending constant of the Si–C bonds matters more. A value of 27 N/m, which the model gives from rough elastic constants of cubic SiC, lowers the 64-atom ratio to 1.63 and the coefficient to 1.1 × 10⁻²³ cm³. The form of the springs matters more still: springs harmonic in the bond length and in the cosine of the angle, matched to the same elastic constants, give 1.05 and 1.47 in place of 1.15 and 1.69. All these coefficients belong to spring models without electrons and are not better values for real silicon.

**A third point on the curve**

Cubic SiC has a carbon fraction of one half and a cell edge of about 0.436 nm. Vegard's rule predicts the average of the end values, 0.4499 nm. A parabola through all three points has the form

a(x) = a_Si − x(a_Si − a_C) − b x(1 − x).

At x = 1/2 the last term is −b/4, so

b = 4(0.4499 − 0.436) nm = 0.056 nm.

The derivative at x = 0 is −(a_Si − a_C) − b. The initial contraction grows by the factor 1 + b/(a_Si − a_C) = 1 + 0.056/0.1864 = 1.30, which gives 8.9 × 10⁻²⁴ cm³. SiC is an ordered compound in which every silicon atom has four carbon neighbours, so the parabola is only an indication of what dilute carbon does.

The alternatives considered here run from 0.70 to about 1.7 times the Vegard coefficient. They are not bounds on the true value, but they differ already in the first digit, so the arguments given here cannot by themselves establish either digit of 6.9 × 10⁻²⁴ cm³ for the real material. X-ray measurements on dilute carbon in bulk silicon have been reported at roughly 6.5 to 6.9 × 10⁻²⁴ cm³, close to the Vegard value, while strained layers with about one percent carbon have been reported nearer the parabola value. A determination of carbon from the lattice parameter needs a measured calibration.

**The result beside a real ingot**

The concentration of 3.0 × 10¹⁷ cm⁻³ is a rough typical value for cast multicrystalline silicon and is far above that of silicon refined for electronics. Such ingots also contain oxygen, roughly 1.0 × 10¹⁷ cm⁻³. Oxygen sits between lattice sites and expands the crystal, with a rough coefficient of 4 × 10⁻²⁴ cm³. Its strain is +4.0 × 10⁻⁷, which cancels 19 % of the carbon contraction. Boron doping of about 1.0 × 10¹⁶ cm⁻³, if given carbon's own coefficient as an estimate of size, adds −6.9 × 10⁻⁸, or 3.3 %. The sum of the three strains is −1.73 × 10⁻⁶. Someone who ascribed all of it to carbon would infer 2.5 × 10¹⁷ cm⁻³ instead of 3.0 × 10¹⁷ cm⁻³. For these numbers the neglect of oxygen matters more than that of boron, and the uncertainty of Vegard's rule can matter more than either.

Temperature must be controlled as well. With a rough thermal expansion coefficient of 2.6 × 10⁻⁶ K⁻¹, cooling by

2.06 × 10⁻⁶/(2.6 × 10⁻⁶ K⁻¹) = 0.79 K

produces the same contraction as the carbon. Two samples compared for their carbon content must therefore be held at the same temperature to much better than one kelvin.

The condition of zero stress fails for a thin carbon-doped layer grown on pure silicon without defects at the interface. The substrate holds the layer at the silicon cell edge in the plane, which stretches it by +βN_C relative to its free state. For a layer on a (001) surface the stress along the normal is zero:

C₁₁ e + 2C₁₂ βN_C = 0,

where C₁₁ and C₁₂ are elastic constants and e is the elastic strain along the normal. Hence e = −2(C₁₂/C₁₁)βN_C. Adding the free contraction −βN_C gives the total change along the normal,

−βN_C (1 + 2C₁₂/C₁₁).

The spacing of the planes parallel to the surface thus shrinks by more than the free-crystal formula says, while the spacing in the plane does not change. A measurement on such a layer has to be divided by the elastic factor before it is compared with β.

Most of the values used above are collected in the numerical output; most of the others follow from them by simple arithmetic.

Computed results

```
silicon cell edge: 0.54310 nm
diamond cell edge (rounded input): 0.3567 nm
cubic SiC cell edge (rounded input): 0.436 nm
ratio a_C/a_Si: 0.6568
relative mismatch 1 - a_C/a_Si: 0.3432
silicon site density 8/a^3: 4.994e+22 cm^-3
mass density used in check (rounded): 2.33 g/cm^3
site density from mass density: 4.996e+22 cm^-3
Vegard coefficient beta: 6.873e-24 cm^3
beta from numerical slope: 6.873e-24 cm^3
volume coefficient 3*beta: 2.062e-23 cm^3
volume per Si atom: 2.002e-23 cm^3
volume per C atom in diamond: 5.673e-24 cm^3
beta if atomic volume is interpolated: 4.78e-24 cm^3
  relative to Vegard: 0.70
beta from parabola through SiC: 8.92e-24 cm^3
  relative to Vegard: 1.30
-- spring model, 64 atoms, strain relative to Vegard --
Si-Si stretch, bend constants: 48, 14 N/m (rough)
Si-C stretch, bend constants: 88, 47 N/m (rough)
fraction of real misfit in small-misfit runs: 0.01
small misfit, equal stiffness: 1.0014
small misfit, stiffer Si-C bonds: 1.262
full misfit, equal stiffness, mean bond: 1.15
full misfit, stiffer Si-C bonds of SiC length: 1.69
  corresponding coefficient: 1.2e-23 cm^3
-- example: cast multicrystalline silicon --
carbon concentration (rough typical): 3.0e+17 cm^-3
carbon site fraction: 6.01e-06
relative change of cell edge: -2.062e-06
change of cell edge: -1.12e-06 nm
relative change of volume: -6.19e-06
carbon for a contraction of 1e-6: 1.46e+17 cm^-3
oxygen concentration (rough typical): 1.0e+17 cm^-3
oxygen expansion coefficient (rough): 4e-24 cm^3
strain from oxygen: +4.0e-07
  share of carbon strain: 19 %
boron concentration (rough typical): 1.0e+16 cm^-3
strain from boron at carbon's coefficient: -6.9e-08
  share of carbon strain: 3.3 %
thermal expansion coefficient (rough): 2.6e-06 1/K
cooling with equal contraction: 0.79 K
linearization error, example: 6.2e-04 %
linearization error, 1 % carbon: 1.04 %
```
